# A flux exponent near one-half does not fix critical island size: verification in Python

```python
"""
Result under test: compact islands with critical size 1 and a strong edge
barrier have island density N ~ flux**(1/2), up to a logarithm, the same
leading exponent as barrier-free islands with critical size 2.
Symbols: D diffusivity, edge_rate = attachment velocity at an island edge,
pair_rate*n**2 = nucleation rate, n = adatom density, M1 and M2 = sums of
radius and radius squared over islands, per site. Length unit in the
calculations: square root of the area of one site. Coverage is in monolayers
(ML). The barrier factor is D/edge_rate. Energies are in eV.
"""
import numpy as np
from math import pi, sqrt, log, exp
from scipy import constants
from scipy.integrate import solve_ivp, solve_bvp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import k0, k1

KB = constants.k / constants.e


def capture(radius, inv_xi2, barrier):
    """Capture number of a disc in an absorbing effective medium."""
    x = radius * np.sqrt(inv_xi2)
    diffusive = 2 * pi * x * k1(x) / k0(x)
    return 1 / (1 / diffusive + barrier / (2 * pi * radius))


def cohort_growth(flux, diff, barrier, coverage, crit=1, gamma=1.0, steps=1200):
    """Follow islands by birth date with self-consistent capture numbers."""
    lam = diff / flux
    grid = np.geomspace(1e-3 / sqrt(lam), coverage, steps + 1)
    size, weight = np.zeros(steps), np.zeros(steps)
    n = grid[0]
    inv_xi2 = n
    for k in range(steps):
        du = grid[k + 1] - grid[k]
        pair = float(capture(1.0, inv_xi2, 0.0))
        sigma = capture(np.sqrt(size[:k] / pi), inv_xi2, barrier)
        loss = float(np.dot(weight[:k], sigma))
        a = lam * pair * gamma
        supply = n + du
        linear = 1 + du * lam * loss
        power = du * (crit + 1) * a
        n = supply
        for _ in range(80):
            value = linear * n + power * n ** (crit + 1) - supply
            slope = linear + power * (crit + 1) * n ** crit
            change = value / slope
            n -= change
            if abs(change) < 1e-12 * n:
                break
        size[:k] += du * lam * sigma * n
        weight[k] = a * n ** (crit + 1) * du
        size[k] = crit + 1
        inv_xi2 = loss + (crit + 1) * pair * gamma * n ** crit
    density = weight.sum()
    beta = weight[-1] / density / log(grid[-1] / grid[-2])
    return dict(N=density, n=n, beta=beta, pair=pair, inv_xi2=inv_xi2,
                M1=np.dot(weight, np.sqrt(size / pi)),
                M2=np.dot(weight, size / pi))


def edge_limited(flux, pair_rate, edge_rate, coverage, shade=0.0):
    """Integrate the closed moment equations; returns n, N, M1, M2."""
    seed = sqrt(2 / pi)
    kp, ke = pair_rate / flux, edge_rate / flux
    scale = sqrt(flux / pair_rate)
    start = 1e-3 * scale
    born = kp * start ** 3 / 3

    def rhs(lnu, y):
        u = exp(lnu)
        n, dens, m1, m2 = y
        birth = kp * n * n
        return [u * (1 - shade * pi * m2 - 2 * birth - 2 * pi * ke * n * m1),
                u * birth,
                u * (ke * n * dens + seed * birth),
                u * (2 * ke * n * m1 + seed ** 2 * birth)]

    y0 = [start - 2 * born, born, seed * born, seed ** 2 * born]
    sol = solve_ivp(rhs, (log(start), log(coverage)), y0, method="LSODA",
                    rtol=1e-9, atol=1e-13 * scale)
    assert sol.success
    return sol.y[:, -1]


def flux_slope(flux, pair_rate, edge_rate, coverage, shade=0.0):
    h = 0.1
    up = edge_limited(flux * exp(h), pair_rate, edge_rate, coverage, shade)[1]
    dn = edge_limited(flux * exp(-h), pair_rate, edge_rate, coverage, shade)[1]
    return log(up / dn) / (2 * h)


# Capture with a barrier: boundary-value solution against the formula
R_t, xi_t, b_t = 5.0, 60.0, 20.0
mesh = np.geomspace(R_t, R_t + 12 * xi_t, 400)
guess = np.vstack([np.ones_like(mesh), np.zeros_like(mesh)])
bvp = solve_bvp(lambda r, y: np.vstack([y[1], -y[1] / r + (y[0] - 1) / xi_t**2]),
                lambda ya, yb: np.array([ya[1] - ya[0] / b_t, yb[0] - 1]),
                mesh, guess, tol=1e-6, max_nodes=20000)
assert bvp.success
capture_num = 2 * pi * R_t * bvp.sol(R_t)[1]
capture_formula = float(capture(R_t, 1 / xi_t**2, b_t))
assert abs(capture_num / capture_formula - 1) < 1e-3

# Example inputs
T, F_lo, F_hi, theta = 600.0, 1e-3, 1e-2, 0.05
Ed, Eb, attempt, spacing_nm = 0.40, 0.30, 1e13, 0.384
site_nm2 = sqrt(3) / 2 * spacing_nm**2
unit_nm = sqrt(site_nm2)
per_cm2 = 1e14 / site_nm2
D0 = attempt * spacing_nm**2 / site_nm2 / 4
kT = KB * T
D = D0 * exp(-Ed / kT)
B = exp(Eb / kT)

# Spatial test: diffusion on a periodic lattice among random islands
rng = np.random.default_rng(7)
side, wanted = 120, 24
centres, radii = [], []
for _ in range(20000):
    c, r = rng.uniform(0, side, 2), rng.uniform(2.5, 6.0)
    ok = True
    for c2, r2 in zip(centres, radii):
        d = np.abs(c - c2)
        d = np.minimum(d, side - d)
        ok = ok and np.hypot(*d) > r + r2 + 4
    if ok:
        centres.append(c)
        radii.append(r)
    if len(radii) == wanted:
        break
assert len(radii) == wanted
gx, gy = np.meshgrid(np.arange(side), np.arange(side), indexing="ij")
gaps = []
for c, r in zip(centres, radii):
    dx, dy = np.abs(gx - c[0]), np.abs(gy - c[1])
    gaps.append(np.hypot(np.minimum(dx, side - dx), np.minimum(dy, side - dy)) - r)
gaps = np.array(gaps)
nearest = gaps.argmin(axis=0)
label = np.where(gaps.min(axis=0) <= 0, nearest, -1)
free = label < 0
number = np.cumsum(free.ravel()).reshape(side, side) - 1
n_free = int(free.sum())
zone = np.bincount(nearest[free], minlength=wanted)


def lattice_capture(barrier):
    diag, rows, cols, bonds = np.zeros(n_free), [], [], []
    for shift, axis in ((1, 0), (-1, 0), (1, 1), (-1, 1)):
        other = np.roll(label, shift, axis)
        other_id = np.roll(number, shift, axis)
        link, edge = free & (other < 0), free & (other >= 0)
        rows.append(number[link])
        cols.append(other_id[link])
        np.add.at(diag, number[link], 1.0)
        np.add.at(diag, number[edge], 1 / barrier)
        bonds.append((number[edge], other[edge]))
    i, j = np.concatenate(rows), np.concatenate(cols)
    own = np.arange(n_free)
    matrix = coo_matrix((np.concatenate([-np.ones(len(i)), diag]),
                         (np.concatenate([i, own]), np.concatenate([j, own]))),
                        shape=(n_free, n_free)).tocsc()
    dens = spsolve(matrix, np.ones(n_free))
    site = np.concatenate([b[0] for b in bonds])
    isle = np.concatenate([b[1] for b in bonds])
    rate = np.bincount(isle, weights=dens[site] / barrier, minlength=wanted)
    return dens, rate, np.bincount(isle, minlength=wanted)


dens_al, rate_al, edge_len = lattice_capture(B)
dens_dl, rate_dl, _ = lattice_capture(1.0)
spread_al = np.std(rate_al / edge_len) / np.mean(rate_al / edge_len)
spread_dl = np.std(rate_dl / edge_len) / np.mean(rate_dl / edge_len)
corr_al = np.corrcoef(rate_al, edge_len)[0, 1]
corr_dl = np.corrcoef(rate_dl, zone)[0, 1]
uniformity = np.mean(dens_al**2) / np.mean(dens_al)**2
balance = np.mean(dens_al) * edge_len.sum() / B / n_free
assert spread_al < 0.10 and spread_dl > 2 * spread_al
assert corr_al > 0.93 and corr_dl > 0.70
assert uniformity < 1.05 and abs(balance - 1) < 0.10

# Barrier-free exponents at very low flux
dl_exponent = {}
for crit in (1, 2):
    low = cohort_growth(1.0, 1e14, 1.0, theta, crit)["N"]
    high = cohort_growth(1.0, 1e13, 1.0, theta, crit)["N"]
    dl_exponent[crit] = log(high / low) / log(10)
    assert abs(dl_exponent[crit] - crit / (crit + 2)) < 0.035

# Example with edge barrier, and crossover as the barrier rises
table = {}
for barrier_eV in (0.0, 0.1, 0.2, 0.3):
    b = exp(barrier_eV / kT)
    pair_of_runs = [cohort_growth(f, D, b, theta) for f in (F_lo, F_hi)]
    chi = log(pair_of_runs[1]["N"] / pair_of_runs[0]["N"]) / log(F_hi / F_lo)
    table[barrier_eV] = (chi, pair_of_runs)
chi_al, (lo, hi) = table[Eb]
assert 0.40 < chi_al < 0.52 and chi_al > table[0.0][0] + 0.05

# Similarity, logarithmic law and finite-size correction
K, edge = lo["pair"] * D, D / B
moment_lo = edge_limited(F_lo, K, edge, theta)
assert abs(moment_lo[1] / lo["N"] - 1) < 0.25
approach = []
for f in (1e-3, 1e-6, 1e-9, 1e-12):
    chi = flux_slope(f, K, edge, theta)
    up = edge_limited(f, K, edge, theta * exp(0.05))[1]
    dn = edge_limited(f, K, edge, theta * exp(-0.05))[1]
    beta = log(up / dn) / 0.1
    assert abs(chi - (1 - beta) / 2) < 1e-4
    _, N, M1, M2 = edge_limited(f, K, edge, theta)
    deficit = K * f * M2 / (8 * pi * edge**2 * N * M1**2)
    assert abs((0.5 - chi) / deficit - 1) < 0.03
    approach.append((f, chi, 0.5 - deficit))
assert all(a[1] < b[1] < 0.5 for a, b in zip(approach, approach[1:]))
early = edge_limited(1e-12, K, edge, theta / 10)
late = edge_limited(1e-12, K, edge, theta)
log_law = ((late[1]**2 - early[1]**2) / log(late[2] / early[2])
           * pi * edge**2 / (K * 1e-12))
assert abs(log_law - 1) < 0.01

# Rival reading: no edge barrier, critical size 2, density matched at F_lo.
# Pairs are taken to be in equilibrium with adatoms. dimer_ratio uses the bare
# dissociation rate, which counts atoms that separate and meet again at once.
# The net ratio is 1/(gamma*n), about 6 at the high flux and final coverage and
# smaller earlier, so pair equilibrium is only approximate.
E2 = 0.40
gamma = 3 * exp(E2 / kT)
D_rival = 1e5
for _ in range(7):
    rival_lo = cohort_growth(F_lo, D_rival, 1.0, theta, 2, gamma)
    D_rival *= (rival_lo["N"] / lo["N"])**2
rival_lo = cohort_growth(F_lo, D_rival, 1.0, theta, 2, gamma)
rival_hi = cohort_growth(F_hi, D_rival, 1.0, theta, 2, gamma)
assert abs(rival_lo["N"] / lo["N"] - 1) < 1e-3
chi_rival = log(rival_hi["N"] / rival_lo["N"]) / log(F_hi / F_lo)
assert 0.45 < chi_rival < 0.58
Ed_rival = kT * log(D0 / D_rival)
hop_per_D = attempt / D0
dimer_ratio = hop_per_D * exp(-E2 / kT) / (rival_hi["pair"] * rival_hi["n"])
trimer_ratio = rival_lo["pair"] * rival_lo["n"] / (hop_per_D * exp(-2 * E2 / kT))
assert dimer_ratio > 5 and trimer_ratio > 2

# Activation energies of the density from a second temperature
T2 = 620.0
kT2 = KB * T2
warm = cohort_growth(F_lo, D0 * exp(-Ed / kT2), exp(Eb / kT2), theta)["N"]
warm_rival = cohort_growth(F_lo, D0 * exp(-Ed_rival / kT2), 1.0, theta, 2,
                           3 * exp(E2 / kT2))["N"]
act_al = log(lo["N"] / warm) / (1 / kT - 1 / kT2)
act_rival = log(rival_lo["N"] / warm_rival) / (1 / kT - 1 / kT2)
assert 0.35 < act_al < 0.55 and 0.45 < act_rival < 0.68

# Sizes of neglected effects
R_mean = lo["M1"] / lo["N"]
resistance = (2 * pi * R_mean / B) / float(capture(R_mean, lo["inv_xi2"], 0.0))
assert resistance < 0.15
merged = pi * lo["M2"] + pi * lo["M1"]**2 / lo["N"]
chi_shade = flux_slope(F_lo, K, edge, theta, shade=1.0)
chi_pair = flux_slope(F_lo, K / B, edge, theta)
perimeter_factor = 2 * (3 + 1) / sqrt(3) / (2 * sqrt(pi))
long_ratio = edge_limited(F_lo, K, edge * perimeter_factor, theta)[1] / moment_lo[1]
dimer_growth = edge * 2 * pi * sqrt(2 / pi) * lo["n"]
bind_needed = kT * log(10 * attempt * exp(-Ed / kT) / dimer_growth)
desorb_needed = kT * log(100 * attempt * lo["n"] / F_lo)

print(f"temperature {T:.0f} K, second temperature {T2:.0f} K, kT {kT:.5f} eV")
print(f"fluxes {F_lo:g} and {F_hi:g} ML/s; coverage {theta:g} ML")
print(f"diffusion barrier {Ed:.2f} eV; edge barrier {Eb:.2f} eV")
print(f"attempt rate {attempt:.1e} 1/s; site spacing {spacing_nm:.3f} nm")
print(f"length unit {unit_nm:.4f} nm; site density {per_cm2:.3e} 1/cm2")
print(f"diffusivity {D:.3e} site areas/s; D/edge_rate {B:.1f} length units")
print(f"capture test: numerical {capture_num:.5f}, formula {capture_formula:.5f}")
print(f"lattice, barrier: spread of capture per edge length {spread_al:.4f}")
print(f"lattice, no barrier: same spread {spread_dl:.4f}")
print(f"correlation capture-perimeter, barrier {corr_al:.4f}")
print(f"correlation capture-zone, no barrier {corr_dl:.4f}")
print(f"lattice with barrier: <n^2>/<n>^2 {uniformity:.5f}")
print(f"lattice with barrier: mean density / uniform estimate {balance:.4f}")
for crit in (1, 2):
    print(f"barrier-free low-flux exponent, critical size {crit}: {dl_exponent[crit]:.4f}")
for barrier_eV, (chi, _) in table.items():
    print(f"edge barrier {barrier_eV:.1f} eV: exponent over the decade {chi:.4f}")
print(f"density with barrier, low flux {lo['N']:.4e} per site = {lo['N']*per_cm2:.3e} 1/cm2")
print(f"density with barrier, high flux {hi['N']:.4e} per site = {hi['N']*per_cm2:.3e} 1/cm2")
print(f"mean island radius, low flux {R_mean*unit_nm:.3f} nm")
print(f"adatom density, low flux {lo['n']:.3e} per site")
print(f"pair capture number, low flux {lo['pair']:.4f}")
print(f"moment-equation density, low flux {moment_lo[1]:.4e} per site")
for f, chi, formula in approach:
    print(f"moment model, flux {f:.0e} ML/s: exponent {chi:.5f}, formula {formula:.5f}")
print(f"logarithmic-law slope / predicted slope {log_law:.5f}")
print(f"rival: pair binding {E2:.2f} eV, fitted diffusion barrier {Ed_rival:.4f} eV")
print(f"rival: density at high flux {rival_hi['N']*per_cm2:.3e} 1/cm2")
print(f"rival: exponent over the decade {chi_rival:.4f}")
print(f"coverage exponent, low flux: barrier {lo['beta']:.4f}, rival {rival_lo['beta']:.4f}")
print(f"density activation energy: barrier {act_al:.4f} eV, rival {act_rival:.4f} eV")
print(f"leading-law energies: barrier {Ed/2+Eb:.4f} eV, rival {(2*Ed_rival+E2)/4:.4f} eV")
print(f"rival: dimer bare dissociation/growth {dimer_ratio:.1f} (high flux)")
print(f"rival: trimer growth/dissociation {trimer_ratio:.1f} (low flux)")
print(f"neglected: diffusion/edge resistance {resistance:.4f}")
print(f"neglected: merging estimate, fraction of islands {merged:.4f}")
print(f"neglected: local exponent with island shadowing {chi_shade:.4f}")
print(f"neglected: local exponent with pair rate divided by the barrier factor {chi_pair:.4f}")
print(f"neglected: 3:1 rectangular islands, perimeter factor {perimeter_factor:.4f}, density factor {long_ratio:.4f}")
print(f"pair binding for 10 percent bare dissociation/growth, re-meeting ignored: {bind_needed:.3f} eV")
print(f"desorption energy for a loss rate of 1 percent of the flux at the final adatom density: {desorb_needed:.3f} eV")
print("every check passed")
```

It prints:

```
temperature 600 K, second temperature 620 K, kT 0.05170 eV
fluxes 0.001 and 0.01 ML/s; coverage 0.05 ML
diffusion barrier 0.40 eV; edge barrier 0.30 eV
attempt rate 1.0e+13 1/s; site spacing 0.384 nm
length unit 0.3574 nm; site density 7.831e+14 1/cm2
diffusivity 1.261e+09 site areas/s; D/edge_rate 331.0 length units
capture test: numerical 0.94690, formula 0.94690
lattice, barrier: spread of capture per edge length 0.0179
lattice, no barrier: same spread 0.3073
correlation capture-perimeter, barrier 0.9966
correlation capture-zone, no barrier 0.9658
lattice with barrier: <n^2>/<n>^2 1.00071
lattice with barrier: mean density / uniform estimate 1.0259
barrier-free low-flux exponent, critical size 1: 0.3458
barrier-free low-flux exponent, critical size 2: 0.5085
edge barrier 0.0 eV: exponent over the decade 0.3492
edge barrier 0.1 eV: exponent over the decade 0.3752
edge barrier 0.2 eV: exponent over the decade 0.4376
edge barrier 0.3 eV: exponent over the decade 0.4502
density with barrier, low flux 2.9424e-04 per site = 2.304e+11 1/cm2
density with barrier, high flux 8.2970e-04 per site = 6.497e+11 1/cm2
mean island radius, low flux 2.512 nm
adatom density, low flux 2.184e-08 per site
pair capture number, low flux 1.2009
moment-equation density, low flux 2.9574e-04 per site
moment model, flux 1e-03 ML/s: exponent 0.44860, formula 0.44848
moment model, flux 1e-06 ML/s: exponent 0.47039, formula 0.47039
moment model, flux 1e-09 ML/s: exponent 0.47928, formula 0.47928
moment model, flux 1e-12 ML/s: exponent 0.48404, formula 0.48404
logarithmic-law slope / predicted slope 0.99990
rival: pair binding 0.40 eV, fitted diffusion barrier 0.8691 eV
rival: density at high flux 7.523e+11 1/cm2
rival: exponent over the decade 0.5139
coverage exponent, low flux: barrier 0.1218, rival 0.1029
density activation energy: barrier 0.4343 eV, rival 0.5543 eV
leading-law energies: barrier 0.5000 eV, rival 0.5346 eV
rival: dimer bare dissociation/growth 31.7 (high flux)
rival: trimer growth/dissociation 18.7 (low flux)
neglected: diffusion/edge resistance 0.0699
neglected: merging estimate, fraction of islands 0.0957
neglected: local exponent with island shadowing 0.4479
neglected: local exponent with pair rate divided by the barrier factor 0.4685
neglected: 3:1 rectangular islands, perimeter factor 1.3029, density factor 0.7881
pair binding for 10 percent bare dissociation/growth, re-meeting ignored: 1.312 eV
desorption energy for a loss rate of 1 percent of the flux at the final adatom density: 1.231 eV
every check passed
```
